# Sodium's Korringa product and the sign of its electron correlations: verification in Python

```python
"""
Result under test: for contact coupling and independent electrons
    T1 * T * K^2 = S,   S = hbar/(4 pi kB) * (gamma_e/gamma_n)^2,
and with mean-field exchange of strength alpha the ratio R = T1*T*K^2/S is
    R = (1-alpha)^-2 / average of (1-alpha*F)^-2 over the Fermi sphere,
so that R > 1 goes with alpha > 0 (ferromagnetic sign).
K: Knight shift (fraction); T1: nuclear relaxation time; T: temperature;
gamma_e, gamma_n: gyromagnetic ratios; A: contact energy in A I.S per atom;
F(x): static free-electron response over its q=0 value, x = q/(2 kF).
"""
import numpy as np
from scipy import constants as C
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import expit

hbar, kB, eV = C.hbar, C.k, C.e
gamma_e = abs(C.physical_constants["electron gyromag. ratio"][0])

# Data of the exercise
K_sodium = 0.113e-2
gamma_n_MHz = 11.26
gamma_n = 2 * np.pi * gamma_n_MHz * 1e6
T1T_measured = 5.0

S = hbar / (4 * np.pi * kB) * (gamma_e / gamma_n) ** 2


def spin_matrices(spin):
    m = np.arange(spin, -spin - 1, -1)
    plus = np.diag(np.sqrt(spin * (spin + 1) - m[1:] * (m[1:] + 1)), 1)
    return m, np.diag(m), plus


def microscopic_model(A, EF, T, B):
    """K from Fermi filling and the nuclear rate matrix from the golden rule.
    A and EF in eV, T in K, B in tesla; one free electron per atom."""
    kT = kB * T / eV
    energy = np.linspace(-40, 40, 16001) * kT   # measured from EF
    dE = energy[1] - energy[0]
    half_split = 0.5 * hbar * gamma_e * B / eV

    def dos(E):                                 # per atom, per spin, per eV
        return 0.75 / EF * np.sqrt((EF + E) / EF)

    up = expit(-(energy + half_split) / kT)
    down = expit(-(energy - half_split) / kT)
    spin_per_atom = 0.5 * np.sum(dos(energy) * (up - down)) * dE
    shift = -A * eV * spin_per_atom / (hbar * gamma_n) / B

    m, Iz, Ip = spin_matrices(1.5)
    s, Sz, Sp = spin_matrices(0.5)
    coupling = np.kron(Iz, Sz) + 0.5 * (np.kron(Ip, Sp.T) + np.kron(Ip.T, Sp))
    V = coupling.reshape(4, 2, 4, 2)            # final m, s; initial m, s
    rates = np.zeros((4, 4))
    for a in range(4):
        for b in range(4):
            if a == b:
                continue
            nuclear_gain = -hbar * gamma_n * B * (m[a] - m[b]) / eV
            final = energy - nuclear_gain
            occupation = expit(-energy / kT) * expit(final / kT)
            total = 0.0
            for i in range(2):
                for j in range(2):
                    if V[a, j, b, i] != 0:
                        states = (dos(energy - 2 * half_split * s[i])
                                  * dos(final - 2 * half_split * s[j]))
                        total += (V[a, j, b, i] ** 2
                                  * np.sum(states * occupation) * dE)
            rate = 2 * np.pi * eV / hbar * A ** 2 * total
            rates[a, b] += rate
            rates[b, b] -= rate
    return shift, rates, m


# Test: Korringa product from the microscopic model, for two parameter sets
model_output = []
for A, T in ((1e-6, 100.0), (3e-6, 30.0)):
    EF, B = 3.0, 10.0
    K_model, rates, m = microscopic_model(A, EF, T, B)
    decay = np.sort(np.linalg.eigvals(-rates).real)
    T1_model = 1 / decay[1]
    # separate formulas for shift and rate
    rho = 0.75 / EF
    assert abs(K_model / (0.5 * A * rho * gamma_e / gamma_n) - 1) < 1e-4
    rate_formula = np.pi * (A * rho) ** 2 * kB * T / hbar
    assert abs(T1_model * rate_formula - 1) < 1e-4
    # spin 3/2: decay rates 2W, 6W, 12W
    assert np.allclose(decay[1:] / decay[1], [1, 3, 6], rtol=1e-3)
    # magnetisation recovers from saturation with the single time T1
    boltzmann = np.exp(hbar * gamma_n * B * m / (kB * T))
    m_equilibrium = m @ boltzmann / boltzmann.sum()
    for t in (0.3, 1.0, 2.5):
        recovered = m @ expm(rates * t * T1_model) @ np.full(4, 0.25)
        assert abs(recovered / m_equilibrium - (1 - np.exp(-t))) < 1e-3
    product = T1_model * T * K_model ** 2
    assert abs(product / S - 1) < 1e-4
    model_output.append((A, T, EF, B, K_model, T1_model, product))


def F(x):
    return 0.5 + (1 - x * x) / (4 * x) * np.log((1 + x) / (1 - x))


def F_from_sum(x, kT=0.02):
    """Momentum sum of (f1-f2)/(E2-E1); energies in EF, momenta in kF."""
    n = 2000
    p = (np.arange(n) + 0.5) / n * 5.0 - 2.5
    perp = (np.arange(n) + 0.5) / n * 1.5       # transverse momentum squared
    low = (p[:, None] - x) ** 2 + perp[None, :]
    high = (p[:, None] + x) ** 2 + perp[None, :]
    difference = expit((1 - low) / kT) - expit((1 - high) / kT)
    integrand = difference / (4 * x * p[:, None])
    return 0.5 * integrand.sum() * (5.0 / n) * (1.5 / n)


# Test: closed form and power series of the static response
for x in (0.3, 0.7):
    assert abs(F_from_sum(x) - F(x)) < 2e-3     # thermal smearing of the sum
    n = np.arange(1, 200)
    assert abs(1 - np.sum(x ** (2 * n) / (4 * n ** 2 - 1)) - F(x)) < 1e-10


def sphere_average(function):
    return quad(lambda x: 2 * x * function(F(x)), 0, 1, limit=200)[0]


def relaxation_gain(alpha):
    return sphere_average(lambda value: (1 - alpha * value) ** -2)


def ratio_R(alpha):
    return (1 - alpha) ** -2 / relaxation_gain(alpha)


def dynamic_F(x, frequency):
    """Free-electron response at frequency hbar*omega/EF."""
    z = frequency + 1e-12j

    def slice_integral(y):
        return 2 * y + (1 - y * y) * np.log((y + 1) / (y - 1))

    return (slice_integral(x - z / (4 * x))
            + slice_integral(x + z / (4 * x))) / (8 * x)


# Test: relaxation gain from the dissipative part of the dynamic response
points = 200000
x_grid = (np.arange(points) + 0.5) / points * 1.2
response = dynamic_F(x_grid, 1e-4)
free_loss = np.sum(x_grid ** 2 * response.imag)
for alpha in (-1.0, 0.3, 0.6):
    enhanced = response / (1 - alpha * response)
    gain = np.sum(x_grid ** 2 * enhanced.imag) / free_loss
    assert abs(gain / relaxation_gain(alpha) - 1) < 2e-3  # finite frequency

# Test: R - 1 has the sign of alpha, and R rises with alpha
alphas = np.array([-2.0, -1.0, -0.5, -0.1, 0.1, 0.3, 0.5, 0.7, 0.9])
R_values = np.array([ratio_R(a) for a in alphas])
assert np.all(np.sign(R_values - 1) == np.sign(alphas))
assert np.all(np.diff(R_values) > 0)

# Sodium
T1T_korringa = S / K_sodium ** 2
R_sodium = T1T_measured / T1T_korringa
K_needed = np.sqrt(S / T1T_measured)
assert abs(T1T_korringa - 3) < 0.1
assert 4.5 / T1T_korringa > 1


def alpha_from_R(target):
    return brentq(lambda a: ratio_R(a) - target, -2.0, 0.95)


alpha_sodium = alpha_from_R(R_sodium)
assert alpha_sodium > 0

print("SODIUM: INPUTS")
print(f"Knight shift K = {100 * K_sodium:.3f} percent")
print(f"gamma_n/2pi of 23Na = {gamma_n_MHz:.2f} MHz/T")
print(f"gamma_e/2pi = {gamma_e / (2e6 * np.pi):.1f} MHz/T")
print(f"given measured T1*T = {T1T_measured:.1f} s K")
print("SODIUM: KORRINGA VALUE")
print(f"hbar/(4 pi kB) = {hbar / (4 * np.pi * kB):.4e} s K")
print(f"gamma_e/gamma_n = {gamma_e / gamma_n:.1f}")
print(f"(gamma_e/gamma_n)^2 = {(gamma_e / gamma_n) ** 2:.4e}")
print(f"Korringa constant S = {S:.4e} s K")
print(f"K^2 = {K_sodium ** 2:.4e}")
print(f"Korringa T1*T = {T1T_korringa:.3f} s K")
print(f"Korringa T1 at 300 K = {1e3 * T1T_korringa / 300:.2f} ms")
print(f"T1 at 300 K from measured T1*T = {1e3 * T1T_measured / 300:.2f} ms")
print("SODIUM: COMPARISON")
print(f"R = measured/Korringa = {R_sodium:.3f}")
print(f"inverse ratio 1/R = {1 / R_sodium:.3f}")
for value in (4.5, 5.5):
    R_here = value / T1T_korringa
    print(f"for T1*T = {value:.1f} s K: R = {R_here:.3f}, "
          f"model alpha = {alpha_from_R(R_here):.3f}")
print(f"K that would give R = 1: {100 * K_needed:.4f} percent")
print(f"reduction of K this needs = {100 * (1 - K_needed / K_sodium):.1f} percent")
print("EXCHANGE MODEL")
print(f"Fermi-sphere average of F = {sphere_average(lambda v: v):.4f}")
for alpha in (-0.5, 0.3, 0.5):
    print(f"alpha = {alpha:.1f}: R = {ratio_R(alpha):.3f}")
print(f"alpha for sodium's R = {alpha_sodium:.3f}")
print(f"gain of K, 1/(1-alpha) = {1 / (1 - alpha_sodium):.3f}")
print(f"gain of K^2 = {(1 - alpha_sodium) ** -2:.3f}")
print(f"gain of 1/T1 = {relaxation_gain(alpha_sodium):.3f}")
print("MICROSCOPIC TEST MODEL (round parameters)")
A, T, EF, B, K_model, T1_model, product = model_output[0]
print(f"A = {1e6 * A:.1f} micro-eV, EF = {EF:.1f} eV, "
      f"T = {T:.0f} K, B = {B:.0f} T")
print(f"K from Fermi filling = {100 * K_model:.5f} percent")
print(f"T1 from rate matrix = {T1_model:.5f} s")
print(f"T1*T*K^2 = {product:.4e} s K")
print("all tests passed")
```

Printed output:

```
SODIUM: INPUTS
Knight shift K = 0.113 percent
gamma_n/2pi of 23Na = 11.26 MHz/T
gamma_e/2pi = 28025.0 MHz/T
given measured T1*T = 5.0 s K
SODIUM: KORRINGA VALUE
hbar/(4 pi kB) = 6.0783e-13 s K
gamma_e/gamma_n = 2488.9
(gamma_e/gamma_n)^2 = 6.1946e+06
Korringa constant S = 3.7653e-06 s K
K^2 = 1.2769e-06
Korringa T1*T = 2.949 s K
Korringa T1 at 300 K = 9.83 ms
T1 at 300 K from measured T1*T = 16.67 ms
SODIUM: COMPARISON
R = measured/Korringa = 1.696
inverse ratio 1/R = 0.590
for T1*T = 4.5 s K: R = 1.526, model alpha = 0.570
for T1*T = 5.5 s K: R = 1.865, model alpha = 0.689
K that would give R = 1: 0.0868 percent
reduction of K this needs = 23.2 percent
EXCHANGE MODEL
Fermi-sphere average of F = 0.7954
alpha = -0.5: R = 0.862
alpha = 0.3: R = 1.173
alpha = 0.5: R = 1.399
alpha for sodium's R = 0.639
gain of K, 1/(1-alpha) = 2.768
gain of K^2 = 7.662
gain of 1/T1 = 4.519
MICROSCOPIC TEST MODEL (round parameters)
A = 1.0 micro-eV, EF = 3.0 eV, T = 100 K, B = 10 T
K from Fermi filling = 0.03111 percent
T1 from rate matrix = 0.38901 s
T1*T*K^2 = 3.7652e-06 s K
all tests passed
```
